## Linear resistivity at high temperature and the Mott–Ioffe–Regel limit

The dc conductivity of a system in equilibrium equals its zero-frequency current noise divided by $k_BT$. In a band of bounded width the statistical weights become independent of temperature as $T$ grows. If the noise then tends to a finite, nonzero constant, the resistivity rises linearly in $T$ and passes every fixed value. We derive this for the Hubbard model with the finite noise as a premise, and then prove that premise in a dynamical mean-field model on the Bethe lattice.

### Model and conventions

The Hamiltonian and the current along $x$ are

$$H=-\sum_{ij\sigma}t_{ij}c^\dagger_{i\sigma}c_{j\sigma}+U\sum_i n_{i\uparrow}n_{i\downarrow},\qquad J=\frac{ie}{\hbar}\sum_{ij\sigma}t_{ij}(x_j-x_i)\,c^\dagger_{i\sigma}c_{j\sigma}.$$

The electron charge is $-e$, and $U>0$. The hopping amplitudes are real, symmetric and of finite range, and they give a band extending from $-D$ to $D$. The volume is $V$, and the volume per site is $v_0$. The state is uniform and paramagnetic, and the thermodynamic limit is taken before the limit of zero frequency.

The mean number of electrons per site, $n$, is held fixed as the temperature changes, with $0<n<1$. The doping is $\delta=1-n$ and the filling per spin is $p=n/2$. With $\beta=1/k_BT$ and the fugacity $z=e^{\beta\mu}$, an eigenstate $|m\rangle$ of energy $E_m$ and particle number $N_m$ has the probability

$$P_m\propto z^{N_m}e^{-\beta E_m}.\tag{1}$$

### Conductivity and current noise

A uniform electric field of amplitude $\mathcal E$ and frequency $\omega>0$ corresponds to a vector potential of amplitude $\mathcal E/\omega$, which couples linearly to $J$. By the golden rule, absorption takes $m$ to $m'$ at the rate

$$\frac{\pi\mathcal E^2}{2\hbar\omega^2}\,|J_{m'm}|^2\,\delta(E_{m'}-E_m-\hbar\omega),$$

and stimulated emission takes $m'$ back to $m$ at the same rate. The net absorbed power is $\hbar\omega$ times this rate, weighted with $P_m-P_{m'}$ and summed over both states. It also equals $\tfrac12V\sigma(\omega)\mathcal E^2$, where $\sigma(\omega)$ is the real part of the conductivity. Since $J$ conserves particle number, Eq. (1) gives $P_{m'}=P_me^{-\beta\hbar\omega}$. Equating the two forms of the power yields

$$\sigma(\omega)=\frac{1-e^{-\beta\hbar\omega}}{\hbar\omega}\,C(\omega),\qquad C(\omega)=\frac{\pi\hbar}{V}\sum_{mm'}P_m|J_{m'm}|^2\,\delta(E_{m'}-E_m-\hbar\omega).\tag{2}$$

The function $C(\omega)$ is the current noise spectrum. As $\omega\to0$ its prefactor tends to $\beta$, so the dc conductivity $\sigma$ and the resistivity $\rho$ obey

$$\sigma=\frac1\rho=\frac{C(0)}{k_BT}.\tag{3}$$

### Two high-temperature limits

The matrix elements and energies in Eq. (2) do not depend on temperature, which enters $C$ through the $P_m$. Each site has finitely many states and the energy per site is bounded, so the limit $\beta\to0$ can be taken in Eq. (1) at fixed density. The fugacity remains finite and fixes $n$, which means that $\mu$ is proportional to $T$ in leading order. The order of the limits $\beta\to0$ and $U\to\infty$ distinguishes two regimes.

**Regime A, $k_BT\gg U,D$.** We let $\beta\to0$ at fixed $U$. Then $P_m\propto z^{N_m}$, and the partition function is a product of site factors $Z_1=(1+z)^2$. The density is

$$n=z\frac{\partial\ln Z_1}{\partial z}=\frac{2z}{1+z},\qquad z=\frac{n}{2-n}.\tag{4}$$

**Regime B, $U\gg k_BT\gg D$.** We first let $U\to\infty$, which removes doubly occupied sites and replaces $H$ and $J$ by their projections on the remaining states. We then let $\beta\to0$. Again $P_m\propto z^{N_m}$, but now $Z_1=1+2z$, so that

$$n=\frac{2z}{1+2z},\qquad z=\frac{n}{2(1-n)}.\tag{5}$$

In either regime the weights depend on $n$ and not on $T$. Inserted in Eq. (2), they define a temperature-independent spectrum $C_\infty(\omega)$, one for each regime. Hopping and interaction still determine this spectrum through the eigenstates.

We now add the premise that the current relaxes: $C(0)$ tends to $C_\infty(0)$, and this value is finite and nonzero. Equation (3) then gives, in leading order,

$$\rho=\frac{k_BT}{C_\infty(0)}.\tag{6}$$

### Compressibility and diffusion

Define the charge compressibility per site as $\chi_c=\partial n/\partial\mu=\beta z\,\partial n/\partial z$, at fixed $T$. In regime A, Eq. (4) gives $z\,\partial n/\partial z=2z/(1+z)^2$. In regime B, Eq. (5) gives $2z/(1+2z)^2$. Eliminating $z$,

$$\chi_c=\frac{n(1-n/2)}{k_BT}\quad\text{(A)},\qquad \chi_c=\frac{n(1-n)}{k_BT}\quad\text{(B)}.\tag{7}$$

At uniform temperature the current density responds to the gradient of the electrochemical potential, $\mathbf j=\sigma(\boldsymbol{\mathcal E}+\nabla\mu/e)$. Without a field, and with $\nabla\mu=\nabla n/\chi_c$, the particle flux is $-\mathbf j/e=-\sigma\nabla n/(e^2\chi_c)$. Fick's law writes the same flux as $-\mathcal D\,\nabla n/v_0$, which defines the diffusion constant $\mathcal D$. Comparison gives the Einstein relation

$$\sigma=\frac{e^2\chi_c\mathcal D}{v_0}.\tag{8}$$

By Eqs. (6) and (7), both $\sigma$ and $\chi_c$ fall as $1/T$. Hence $\mathcal D$ tends to a constant, and the linear rise of $\rho$ is carried by the compressibility.

### The Mott–Ioffe–Regel scale

To set a scale for $\rho$, consider a stack of two-dimensional metals with spacing $d$, each with a parabolic band of mass $m^*$, Fermi wave number $k_F$ and relaxation time $\tau$. The areal density, including spin, is $k_F^2/2\pi$, and the mean free path is $\ell=\hbar k_F\tau/m^*$. The Drude conductivity in the planes is

$$\sigma=\frac{k_F^2}{2\pi d}\,\frac{e^2\tau}{m^*}=\frac{e^2}{hd}\,k_F\ell .$$

We define the Mott–Ioffe–Regel resistivity by $k_F\ell=1$:

$$\rho_{\rm MIR}=\frac{hd}{e^2}.\tag{9}$$

In the Drude formula, the requirement $k_F\ell\ge1$ would make this an upper bound on $\rho$. The derivation of Eq. (6) uses neither a Fermi surface nor a mean free path, and its right side exceeds $\rho_{\rm MIR}$ once $k_BT>C_\infty(0)\rho_{\rm MIR}$.

### The noise in dynamical mean-field theory

In dynamical mean-field theory, the limit of infinite coordination, the self-energy $\Sigma(E)$ is local and the vertex corrections to the conductivity vanish. We measure the energy $E$ from the centre of the bare band. A band state of energy $\epsilon$ has the spectral function

$$A(\epsilon,E)=-\frac1\pi\,\mathrm{Im}\,\frac{1}{\zeta-\epsilon},\qquad \zeta=E-\Sigma(E).$$

Without vertex corrections, the sum in Eq. (2) factorises into the weight $Af$ for removing an electron and the weight $A(1-f)$ for adding one, where $f=1/(e^{\beta(E-\mu)}+1)$. Each current vertex contributes the charge times the band velocity. Summing over both spins,

$$C(0)=\frac{2\pi e^2}{\hbar}\int dE\,f(1-f)\int d\epsilon\,\Phi(\epsilon)A(\epsilon,E)^2,\tag{10}$$

where, on a periodic lattice, $\Phi(\epsilon)=V^{-1}\sum_{\mathbf k}(\partial\epsilon_{\mathbf k}/\partial k_x)^2\delta(\epsilon-\epsilon_{\mathbf k})$.

The Bethe lattice has the density of states $(2/\pi D)\sqrt{1-\epsilon^2/D^2}$. It has no wave vector, so $\Phi$ is part of the definition of the model. We assume

$$\Phi(\epsilon)=\frac{D}{2\pi d}\left(1-\frac{\epsilon^2}{D^2}\right)^{3/2}.\tag{11}$$

With this shape, $d\Phi/d\epsilon$ is proportional to $-\epsilon$ times the density of states, as on a hypercubic lattice with nearest-neighbour hopping. The prefactor ties the model to Eq. (9). For the parabolic layers, $\Phi$ is the energy above the band bottom divided by $2\pi d$, and Eq. (11) takes that value at the band centre.

The integral over $\epsilon$ can be done for any self-energy with $\mathrm{Im}\,\zeta>0$. Put $t=D/2$. For the semicircular density of states, the local Green function $G$ satisfies $\zeta=t^2G+1/G$, and the hybridisation function of the impurity problem is $t^2G$. Define

$$g=tG,\qquad y=-\mathrm{Im}\,g,\qquad r=|g|^2 .$$

Then $\zeta/t=g+1/g$ has the imaginary part $y(1-r)/r$, so the retarded solution, with $y>0$, has $r<1$. With $\epsilon=D\cos\theta$ we may therefore expand

$$\frac1{\zeta-\epsilon}=\frac1t\,\frac{g}{1-2g\cos\theta+g^2}=\frac{1}{t\sin\theta}\sum_{\nu\ge1}g^\nu\sin\nu\theta .$$

Write $b_\nu=\mathrm{Im}\,g^\nu$, so that $b_0=0$ and $b_1=-y$. The product formula for sines gives

$$\sin\theta\sum_{\nu\ge1}b_\nu\sin\nu\theta=\frac12\Big[b_1+\sum_{\nu\ge1}(b_{\nu+1}-b_{\nu-1})\cos\nu\theta\Big].$$

The required integral is $4/(\pi^2D)$ times the integral of the square of this expression over $0<\theta<\pi$. By the orthogonality of the cosines,

$$\int d\epsilon\left(1-\frac{\epsilon^2}{D^2}\right)^{3/2}A^2=\frac1{\pi D}\Big[y^2+\frac12\sum_{\nu\ge1}(b_{\nu+1}-b_{\nu-1})^2\Big].$$

Each difference is the imaginary part of $s_\nu=(g^2-1)g^{\nu-1}$. The identity $(\mathrm{Im}\,s_\nu)^2=\tfrac12(|s_\nu|^2-\mathrm{Re}\,s_\nu^2)$ turns the sum into two geometric series:

$$\sum_{\nu\ge1}(\mathrm{Im}\,s_\nu)^2=\frac12\left[\frac{|1-g^2|^2}{1-r}-\mathrm{Re}(1-g^2)\right]=y^2\,\frac{1+r}{1-r}.$$

The last step uses $|1-g^2|^2=(1-r)^2+4y^2$ and $\mathrm{Re}(1-g^2)=1-r+2y^2$. The integral over $\epsilon$ is thus $K/(2\pi D)$, with $K$ defined below, and Eqs. (3) and (9)–(11) combine to

$$\frac{\rho_{\rm MIR}}{\rho}=\beta\int dE\,f(1-f)\,K(E),\qquad K=y^2\,\frac{3-r}{1-r}.\tag{12}$$

The chemical potential follows from the local spectral function $\mathcal N(E)=y/(\pi t)$, which has unit weight:

$$\int dE\,\mathcal N(E)f(E)=p.\tag{13}$$

### Closing the impurity problem

To determine $g$ we adopt the alloy analogy as a further premise: while an electron of one spin propagates, the occupation of the opposite spin is frozen. The impurity level then lies at $0$ with probability $1-p$ and at $U$ with probability $p$, and it couples in both cases to the bath $t^2G$. All remaining results belong to the model defined by this premise. Averaging the two Green functions gives

$$g=\frac{1-p}{w}+\frac{p}{w-u},\qquad w=\frac Et-g,\qquad u=\frac Ut.\tag{14}$$

The temperature does not appear, so at fixed $n$ both $\mathcal N(E)$ and $K(E)$ are independent of $T$.

Equation (14) is a cubic in $g$ with real coefficients, so at each $E$ it has at most one root with $y>0$. That root can be found in parametric form. Write $w=\xi+iy$. For $y>0$ the imaginary part of Eq. (14) reads

$$\frac{1-p}{|w|^2}+\frac{p}{|w-u|^2}=1.\tag{15}$$

Call the second term $q$, with $0<q<1$. Then $|w-u|^2=p/q$ and $|w|^2=(1-p)/(1-q)$. The difference $|w|^2-|w-u|^2$ equals $2u\xi-u^2$, which fixes $\xi$, and $|w|^2$ then fixes $y$:

$$\xi=\frac1{2u}\left[u^2+\frac{1-p}{1-q}-\frac pq\right],\qquad y^2=\frac{1-p}{1-q}-\xi^2.\tag{16}$$

Equation (14) becomes $g=(1-q)w^*+q(w^*-u)=w^*-uq$. Its squared modulus is $r=(1-q)|w|^2+q|w-u|^2-u^2q(1-q)$, in which the first two terms add up to one. Together with $E/t=w+g$, this gives

$$E=t(2\xi-uq),\qquad 1-r=u^2q(1-q),\qquad K=y^2\left[1+\frac{2}{u^2q(1-q)}\right].\tag{17}$$

The bands are the intervals of $q$ on which $y^2>0$; outside them $\mathcal N$ and $K$ vanish. Since $q^2(1-q)^2y^2$ is a quartic in $q$, there are at most four edges and two bands. Energy integrals become integrals over $q$ through

$$\frac{dE}{dq}=\frac tu\left[\frac{1-p}{(1-q)^2}+\frac{p}{q^2}-u^2\right].\tag{18}$$

This derivative is positive within a band. The first two terms in the bracket are $|w|^4/(1-p)+|w-u|^4/p$. By Eq. (15) and the Cauchy–Schwarz inequality their sum is at least $(|w|+|w-u|)^2$, which exceeds $u^2$ for $y>0$.

Equation (16) shows that $y^2\to-\infty$ as $q\to0$ or $q\to1$, so the bands stay away from both ends. It follows that the spectrum lies in an energy interval of finite length $W$, measured from the lowest edge to the highest, and that $K$ is bounded. Consequently

$$I=\int dE\,K(E)$$

is a finite, positive energy that does not depend on temperature.

### Linear growth without saturation

Since $f(1-f)\le\tfrac14$, Eq. (12) gives at every temperature

$$\frac{\rho}{\rho_{\rm MIR}}\ge\frac{4k_BT}{I}.\tag{19}$$

The resistivity of the model therefore cannot saturate, and it lies above $\rho_{\rm MIR}$ for all $k_BT>I/4$.

**Regime A.** By Eq. (13), $p$ is an average of $f$ over the spectrum, so there is an energy $E_*$ between the outermost edges with $f(E_*)=p$. Moreover,

$$\frac{d}{dE}\ln[f(1-f)]=-\beta(1-2f),\tag{20}$$

whose modulus is at most $\beta$. Throughout the spectrum, $f(1-f)$ thus lies between $e^{-\beta W}$ and $e^{\beta W}$ times $p(1-p)$. Inserting these bounds in Eq. (12),

$$e^{-\beta W}\le\frac{\rho}{\rho_{\rm MIR}}\,\frac{p(1-p)I}{k_BT}\le e^{\beta W}.\tag{21}$$

For $k_BT\gg W$ this proves Eq. (6) for the model, with the finite and nonzero noise $C_\infty(0)=p(1-p)I/\rho_{\rm MIR}$.

The next order follows from the expansion $f=p-\beta p(1-p)(E-E_*)+O(\beta^2)$. Equation (13) then identifies $E_*$, in leading order, with the first moment of $\mathcal N$. This moment is $pU$, because Eq. (14) gives $G=1/E+pU/E^2+\dots$ at large $E$. By Eq. (20),

$$f(1-f)=p(1-p)\left[1-\beta(1-n)(E-pU)\right]+O(\beta^2).$$

Inserting this in Eq. (12) and inverting,

$$\frac{\rho}{\rho_{\rm MIR}}=\frac{k_BT+(1-n)(E_K-pU)}{p(1-p)\,I}+O(\beta),\qquad E_K=\frac1I\int dE\,E\,K(E).\tag{22}$$

The limit $f\to p$ means $z/(1+z)=n/2$, which is Eq. (4). The compressibility is therefore $\chi_c=2\beta p(1-p)$, as in Eq. (7). Writing $v_0=a^2d$, with $a^2$ the area per site, we obtain from Eq. (8) the limiting diffusion constant

$$\mathcal D=\frac{a^2I}{2h}.\tag{23}$$

**Regime B.** Let $u\to\infty$ at fixed $w$, which selects the lower band. Then $q\to0$ with $u^2q\to p$, and Eqs. (16) and (17) reduce to

$$E=D\xi,\qquad r=1-p,\qquad y^2=1-p-\frac{E^2}{D^2},\qquad K=\frac{2+p}{p}\,y^2 .$$

Integration over $|E|<D\sqrt{1-p}$ gives the spectral weight $1-p$ and

$$\int dE\,K=\frac{4D}{3}\,(1-p)^{3/2}\,\frac{2+p}{p}.$$

For $n<1$ the weight $1-p$ exceeds $p$, so the lower band holds all the electrons and the upper band is empty. For $k_BT\gg D$, Eq. (13) gives $f\to p/(1-p)$, which is equivalent to Eq. (5). Then $f(1-f)\to p(1-2p)/(1-p)^2$, and Eq. (12) yields

$$\frac{\rho}{\rho_{\rm MIR}}=\frac{3\sqrt{1-n/2}}{2(4+n)(1-n)}\,\frac{k_BT}{D}.\tag{24}$$

The resistivity is again linear in $T$, with a slope that diverges as $1/\delta$ on approaching the Mott insulator.

### Numerical illustration

Take the Bethe lattice with $U/D$ = 4 and $\delta$ = 0.2, so that $n$ = 0.80, $p$ = 0.40 and $u$ = 8. The zeros of $y^2$ in Eq. (16) place the lower Hubbard band between $E/D$ = -0.797 and 0.747, and the upper band between 3.408 and 4.667. The whole spectrum spans $W/D$ = 5.46.

Integration with Eqs. (17) and (18) gives $I/D$ = 5.26, of which the lower band contributes 3.78 and the upper band 1.49. The weighted mean energy is $E_K/D$ = 1.11. Equation (22) becomes

$\rho/\rho_{\rm MIR}\simeq$ 0.791 $k_BT/D$ − 0.078.

At finite temperature we solve Eq. (13) for $\mu$ and evaluate Eq. (12):

| $k_BT/D$ | $\beta\mu$ | $\rho/\rho_{\rm MIR}$, Eq. (12) | Asymptote, Eq. (22) | Lower bound, Eq. (19) |
|---|---|---|---|---|
| 0.5 | 0.735 | 0.668 | 0.318 | 0.380 |
| 1 | 0.594 | 1.14 | 0.714 | 0.760 |
| 2 | 0.263 | 1.81 | 1.51 | 1.52 |
| 5 | -0.104 | 4.02 | 3.88 | 3.80 |
| 20 | -0.327 | 15.8 | 15.8 | 15.2 |

The resistivity passes through $\rho_{\rm MIR}$ at $k_BT/D$ = 0.83, below the value $I/4D$ = 1.32 beyond which Eq. (19) guarantees $\rho>\rho_{\rm MIR}$. In the last row it agrees with the asymptote to within one percent. At the same density, the regime-B slope of Eq. (24) is 1.21, larger than the regime-A slope of 0.791.

With an assumed layer spacing $d$ = 0.6 nm and an assumed half-bandwidth $D$ = 25 meV, the model has $\rho_{\rm MIR}$ = 0.00155 Ω cm. It crosses this value at 240 K, and its limiting slope is $d\rho/dT$ = 4.22 × 10⁻⁶ Ω cm/K.

Read through the Drude formula, the last row of the table would correspond to $k_F\ell$ = 0.063. The diffusion constant of Eq. (23) nevertheless tends to the finite value $\hbar\mathcal D/(a^2D)$ = 0.42, while the compressibility falls as $\chi_c$ = 0.48$/k_BT$. Their product, by Eq. (8), gives the conductivity that decreases as $1/T$ beyond the Mott–Ioffe–Regel limit.